\section*{Divergence, curl and multipole parity of vector spherical harmonics}

\section{A field with a fixed direction}

Take the field $f(r)\hat{\mathbf z}$, whose direction is the same everywhere. Since $\nabla f=f'\hat{\mathbf r}$,
\begin{equation}
\nabla\cdot(f\hat{\mathbf z})=f'\cos\theta,\qquad
\nabla\times(f\hat{\mathbf z})=f'\,\hat{\mathbf r}\times\hat{\mathbf z}.
\label{eq:simple}
\end{equation}
Now choose $f=j_0(kr)=\sin(kr)/(kr)$. Each Cartesian component then obeys $(\nabla^2+k^2)A_i=0$, but the divergence is not zero. A curl removes this defect, because a curl has no divergence and commutes with $\nabla^2$. With $j_0'(x)=-j_1(x)$, one curl and two curls give
\begin{align}
\nabla\times(j_0\hat{\mathbf z})&=-k\,j_1(kr)\,\hat{\mathbf r}\times\hat{\mathbf z},\\
\nabla\times\nabla\times(j_0\hat{\mathbf z})&=\nabla(\partial_z j_0)+k^2j_0\hat{\mathbf z}.
\end{align}
The second line uses $\nabla\times\nabla\times=\nabla(\nabla\cdot)-\nabla^2$. Both fields solve the Helmholtz equation without divergence. The components of the first are odd under $\mathbf r\to-\mathbf r$, those of the second are even. These are the magnetic and the electric dipole field. The same split holds for every multipole order, and vector spherical harmonics make it explicit.

\section{Conventions}

The spherical unit vectors are $\mathbf e_{\pm1}=\mp(\hat{\mathbf x}\pm i\hat{\mathbf y})/\sqrt2$ and $\mathbf e_0=\hat{\mathbf z}$. With Condon--Shortley phases,
\begin{equation}
\mathbf Y_{JLM}(\hat{\mathbf r})=\sum_q\langle L\,M{-}q,1\,q|J\,M\rangle\,Y_{L,M-q}(\hat{\mathbf r})\,\mathbf e_q .
\end{equation}
This couples orbital angular momentum $L$ to the spin 1 carried by the vector index. For $J\ge1$ the allowed values are $L=J-1,J,J+1$; for $J=0$ only $L=1$ occurs. The coupling is a unitary change of basis, so the $\mathbf Y_{JLM}$ are orthonormal and complete on the sphere.

Let $\mathbf L=-i\,\mathbf r\times\nabla$, and let $L^2$ act on Cartesian components. Then
\begin{equation}
L^2\mathbf Y_{JLM}=L(L+1)\mathbf Y_{JLM},\qquad
\mathbf Y_{JLM}(-\hat{\mathbf r})=(-1)^L\mathbf Y_{JLM}(\hat{\mathbf r}).
\label{eq:props}
\end{equation}
At fixed $J,M$ write $Y=Y_{JM}$, and $\mathbf Y_+,\mathbf Y_0,\mathbf Y_-$ for $L=J+1,J,J-1$. Also put
\begin{equation}
a=\sqrt{\frac{J}{2J+1}},\qquad b=\sqrt{\frac{J+1}{2J+1}},\qquad a^2+b^2=1 .
\end{equation}
For $J=0$, $a=0$ and terms with $\mathbf Y_0$ or $\mathbf Y_-$ are absent. The function $f(r)$ is smooth, and the derivative formulas hold away from the origin.

\section{The radial vector times a harmonic}

The field $\hat{\mathbf r}Y$ has total angular momentum $J,M$, because $\hat{\mathbf r}$ is unchanged when positions and vectors are rotated together. Its components have parity $(-1)^{J+1}$, which excludes $L=J$. Hence $\hat{\mathbf r}Y=c_+\mathbf Y_++c_-\mathbf Y_-$, where $c_\pm$ do not depend on $M$.

To find them, note that $\hat{\mathbf r}\cdot\mathbf Y_\pm$ is a scalar function of type $J,M$, hence a multiple of $Y$. Projection on $Y$ shows that the multiple is $c_\pm$ (it is real, as seen next). Set $M=0$ and go to the pole, where $Y_{Lm}=\delta_{m0}\sqrt{(2L+1)/4\pi}$:
\begin{equation}
c_L=\sqrt{\frac{2L+1}{2J+1}}\;\langle L\,0,1\,0|J\,0\rangle .
\label{eq:pole}
\end{equation}

The coefficient follows from diagonalizing $\mathbf L\cdot\mathbf S$. For $J=L\pm1$ the $M=0$ state is $y|0,0\rangle+x(|1,-1\rangle+|{-1},1\rangle)$ in the basis $|m,q\rangle$. With $\lambda=\sqrt{L(L+1)/2}$ and eigenvalue $\mu$,
\begin{equation}
\mu y=2\lambda x,\qquad \mu x=-x+\lambda y,
\end{equation}
where $\mu=L$ for $J=L+1$ and $\mu=-(L+1)$ for $J=L-1$. Inserting $x=\mu y/2\lambda$ in $y^2+2x^2=1$ gives $y^2=(L+1)/(2L+1)$ and $y^2=L/(2L+1)$, respectively. (For $L=0$ there is only the state $|0,0\rangle$, and $y=1$ agrees.)

For the sign, lowering $M$ preserves the sign of the $q=+1$ coefficients, since each comes from its predecessor with a positive factor. In the top state $M=J$ that coefficient is positive: for $J=L+1$ it is the only one; for $J=L-1$ the condition $J_+|JJ\rangle=0$ makes the signs alternate, starting from the $q=-1$ coefficient, which is positive by convention. So $x>0$, and $y$ has the sign of $\mu$. Equation \eqref{eq:pole} becomes
\begin{equation}
\hat{\mathbf r}Y=-b\,\mathbf Y_++a\,\mathbf Y_-,\qquad
\hat{\mathbf r}\cdot\mathbf Y_+=-bY,\qquad \hat{\mathbf r}\cdot\mathbf Y_-=aY .
\label{eq:radial}
\end{equation}

The field $\mathbf LY$ is also of type $J,M$, and its components keep orbital number $J$. It is therefore a multiple of $\mathbf Y_0$. Its squared norm is $\int Y^*L^2Y\,d\Omega=J(J+1)$. At $M=J$ its $z$ component is $JY$, while the convention makes $\langle JJ,10|JJ\rangle$ positive. Thus
\begin{equation}
\mathbf LY=\sqrt{J(J+1)}\,\mathbf Y_0 .
\label{eq:LY}
\end{equation}
Since $\mathbf L$ is perpendicular to $\mathbf r$, so is $\mathbf Y_0$.

\section{The gradient}

Apply the Laplacian to the product $\hat r_iY$. The ingredients are
\begin{equation}
\nabla^2\hat r_i=-\frac{2\hat r_i}{r^2},\qquad
\partial_j\hat r_i=\frac{\delta_{ij}-\hat r_i\hat r_j}{r},\qquad \hat{\mathbf r}\cdot\nabla Y=0,
\end{equation}
so that $\nabla\hat r_i\cdot\nabla Y=\partial_iY/r$. On functions of angle alone $r^2\nabla^2=-L^2$. Therefore
\begin{equation}
-L^2(\hat{\mathbf r}Y)=-2\hat{\mathbf r}Y+2r\nabla Y-J(J+1)\hat{\mathbf r}Y,
\end{equation}
or
\begin{equation}
r\nabla Y=\tfrac12\left[J(J+1)+2-L^2\right]\hat{\mathbf r}Y .
\end{equation}
On $\mathbf Y_+$ the operator on the right, including the factor $\tfrac12$, equals $\tfrac12[J(J+1)+2-(J+1)(J+2)]=-J$. On $\mathbf Y_-$ it equals $\tfrac12[J(J+1)+2-J(J-1)]=J+1$. With \eqref{eq:radial},
\begin{equation}
r\nabla Y=bJ\,\mathbf Y_++a(J+1)\,\mathbf Y_- .
\label{eq:angular}
\end{equation}
Adding the radial derivative $f'\hat{\mathbf r}Y$ gives
\begin{equation}
\nabla(fY)=-b\left(f'-\frac Jr f\right)\mathbf Y_+
+a\left(f'+\frac{J+1}{r}f\right)\mathbf Y_- .
\label{eq:grad}
\end{equation}

\section{The three divergences}

Let $g(r)$ be real, smooth and zero outside a shell that excludes the origin. Integration by parts gives
\begin{equation}
\int (gY)^*\,\nabla\cdot\mathbf V\,d^3r=-\int[\nabla(gY)]^*\cdot\mathbf V\,d^3r .
\end{equation}
For $\mathbf V=f\mathbf Y_+$, equation \eqref{eq:grad} and orthonormality turn the right side into
\begin{align}
b\int\left(g'-\frac Jr g\right)f\,r^2dr
&=-b\int g\left[(r^2f)'+Jrf\right]dr\nonumber\\
&=-b\int g\left(f'+\frac{J+2}{r}f\right)r^2dr .
\end{align}
For $\mathbf V=f\mathbf Y_-$ it is
\begin{align}
-a\int\left(g'+\frac{J+1}{r}g\right)f\,r^2dr
&=a\int g\left[(r^2f)'-(J+1)rf\right]dr\nonumber\\
&=a\int g\left(f'-\frac{J-1}{r}f\right)r^2dr .
\end{align}
A gradient contains no $\mathbf Y_0$, and test functions with other $J,M$ give zero by orthogonality. As $g$ is arbitrary,
\begin{align}
\nabla\cdot(f\mathbf Y_+)&=-b\left(f'+\frac{J+2}{r}f\right)Y,\label{eq:divp}\\
\nabla\cdot(f\mathbf Y_0)&=0,\\
\nabla\cdot(f\mathbf Y_-)&=a\left(f'-\frac{J-1}{r}f\right)Y .\label{eq:divm}
\end{align}
For $J=1$, $M=0$ one has $\mathbf Y_-=\hat{\mathbf z}/\sqrt{4\pi}$, and \eqref{eq:divm} reduces to $f'\cos\theta/\sqrt{4\pi}$, as in \eqref{eq:simple}. For $J=0$, $\mathbf Y_+=-\hat{\mathbf r}/\sqrt{4\pi}$, and \eqref{eq:divp} is the familiar $\nabla\cdot(f\hat{\mathbf r})=f'+2f/r$.

\section{The three curls}

For $J\ge1$ define the tangential field $\boldsymbol\Psi=r\nabla Y/\sqrt{J(J+1)}$. Dividing \eqref{eq:angular} by $\sqrt{J(J+1)}$ gives $\boldsymbol\Psi=a\mathbf Y_++b\mathbf Y_-$. Together with \eqref{eq:radial} this inverts to
\begin{equation}
\mathbf Y_+=-b\,\hat{\mathbf r}Y+a\boldsymbol\Psi,\qquad
\mathbf Y_-=a\,\hat{\mathbf r}Y+b\boldsymbol\Psi .
\label{eq:inverse}
\end{equation}
From $\mathbf r\times\nabla=i\mathbf L$ and \eqref{eq:LY}, $\mathbf r\times\nabla Y=i\sqrt{J(J+1)}\,\mathbf Y_0$. The fields $F(r)\hat{\mathbf r}$ and $\nabla Y$ have no curl, so only the gradients of their prefactors contribute:
\begin{align}
\nabla\times(F\hat{\mathbf r}Y)&=\nabla Y\times F\hat{\mathbf r}
=-i\sqrt{J(J+1)}\,\frac Fr\,\mathbf Y_0,\\
\nabla\times(G\boldsymbol\Psi)&=\frac{(rG)'\,\hat{\mathbf r}\times\nabla Y}{\sqrt{J(J+1)}}
=i\left(G'+\frac Gr\right)\mathbf Y_0 .
\end{align}
Insert \eqref{eq:inverse}, using $b\sqrt{J(J+1)}=a(J+1)$ for $\mathbf Y_+$ and $a\sqrt{J(J+1)}=bJ$ for $\mathbf Y_-$:
\begin{align}
\nabla\times(f\mathbf Y_+)&=ia\left(f'+\frac{J+2}{r}f\right)\mathbf Y_0,\label{eq:curlp}\\
\nabla\times(f\mathbf Y_-)&=ib\left(f'-\frac{J-1}{r}f\right)\mathbf Y_0 .\label{eq:curlm}
\end{align}
For $J=0$ the curl of $f\mathbf Y_+$ vanishes, in agreement with $a=0$.

The curl of $f\mathbf Y_0$ has the same $J,M$, since curl is rotationally invariant. One derivative reverses the parity of the components, so $L=J$ is excluded. The other two parts follow from
\begin{equation}
\int\mathbf U^*\cdot\nabla\times\mathbf V\,d^3r=\int(\nabla\times\mathbf U)^*\cdot\mathbf V\,d^3r,
\end{equation}
valid when $\mathbf U$ vanishes at the boundary. With $\mathbf V=f\mathbf Y_0$ and $\mathbf U=g\mathbf Y_+$ the right side is
\begin{equation}
-ia\int\left(g'+\frac{J+2}{r}g\right)f\,r^2dr
=ia\int g\left(f'-\frac Jr f\right)r^2dr .
\end{equation}
The sign of $i$ changed through complex conjugation, and integration by parts produced $(r^2f)'=r^2f'+2rf$. With $\mathbf U=g\mathbf Y_-$,
\begin{equation}
-ib\int\left(g'-\frac{J-1}{r}g\right)f\,r^2dr
=ib\int g\left(f'+\frac{J+1}{r}f\right)r^2dr .
\end{equation}
Hence
\begin{equation}
\nabla\times(f\mathbf Y_0)=ia\left(f'-\frac Jr f\right)\mathbf Y_+
+ib\left(f'+\frac{J+1}{r}f\right)\mathbf Y_- .
\label{eq:curl0}
\end{equation}

\section{Transverse solutions of the Helmholtz equation}

Transverse here means $\nabla\cdot\mathbf A=0$; it does not mean perpendicular to $\mathbf r$. Let $k>0$ and $(\nabla^2+k^2)\mathbf A=0$ in a ball around the origin. Cartesian unit vectors are constant, so the radial factor of $\mathbf Y_{JLM}$ obeys the scalar radial equation with barrier $L(L+1)/r^2$. Its regular solution is $j_L(kr)$. For each $J\ge1$ and $M$,
\begin{equation}
\mathbf A=c_+j_{J+1}\mathbf Y_++c_0j_J\mathbf Y_0+c_-j_{J-1}\mathbf Y_- ,
\end{equation}
where the $c$'s are now free amplitudes. The Bessel recurrences, with $x=kr$, are
\begin{equation}
j_L'-\frac Lx j_L=-j_{L+1},\qquad j_L'+\frac{L+1}{x}j_L=j_{L-1}.
\label{eq:rec}
\end{equation}
The second with $L=J+1$ and the first with $L=J-1$ reduce \eqref{eq:divp} and \eqref{eq:divm} to
\begin{equation}
\nabla\cdot\mathbf A=-k\,(b\,c_++a\,c_-)\,j_J(kr)\,Y .
\end{equation}
Different $J,M$ cannot cancel, so transversality requires $bc_++ac_-=0$ for each pair. Two independent solutions remain:
\begin{align}
\mathbf M_{JM}&=j_J(kr)\,\mathbf Y_0,\\
\mathbf N_{JM}&=b\,j_{J-1}(kr)\,\mathbf Y_--a\,j_{J+1}(kr)\,\mathbf Y_+ .
\end{align}
The discarded combination is longitudinal: by \eqref{eq:grad} and \eqref{eq:rec}, $\nabla(j_JY)/k=b\,j_{J+1}\mathbf Y_++a\,j_{J-1}\mathbf Y_-$. For $J=0$ the condition is $c_+=0$, so there is no transverse monopole.

The curl formulas connect the two families. From \eqref{eq:curl0}, $\nabla\times\mathbf M=ia(-kj_{J+1})\mathbf Y_++ib(kj_{J-1})\mathbf Y_-$. From \eqref{eq:curlp} and \eqref{eq:curlm}, $\nabla\times\mathbf N=ib^2(-kj_J)\mathbf Y_0-ia^2(kj_J)\mathbf Y_0$. Thus
\begin{equation}
\nabla\times\mathbf M=ik\mathbf N,\qquad \nabla\times\mathbf N=-ik\mathbf M .
\label{eq:pair}
\end{equation}

\subsection*{Parity}

Inversion acts on a polar vector field as $(P\mathbf A)(\mathbf r)=-\mathbf A(-\mathbf r)$. By \eqref{eq:props}, $\mathbf M$ contains $L=J$ and $\mathbf N$ contains $L=J\pm1$, so
\begin{equation}
P\mathbf M_{JM}=(-1)^{J+1}\mathbf M_{JM},\qquad P\mathbf N_{JM}=(-1)^J\mathbf N_{JM}.
\end{equation}
The parities are opposite at equal $J$. Electric order $J$ and magnetic order $J+1$ share the same parity, so parity alone does not identify the family.

\subsection*{Why electric and magnetic}

From \eqref{eq:radial}, and since \eqref{eq:rec} gives $j_{J-1}+j_{J+1}=(2J+1)j_J/x$,
\begin{equation}
\hat{\mathbf r}\cdot\mathbf M=0,\qquad
\hat{\mathbf r}\cdot\mathbf N=ab(j_{J-1}+j_{J+1})Y=\sqrt{J(J+1)}\,\frac{j_J(kr)}{kr}\,Y .
\label{eq:rN}
\end{equation}
If the electric field is $\mathbf N$, it has a radial part and, by \eqref{eq:pair}, the magnetic field is proportional to $\mathbf M$ and has none. For $kr\ll1$ the leading part of $\mathbf N$ is proportional to $r^{J-1}\mathbf Y_-$, which by \eqref{eq:grad} is proportional to $\nabla(r^JY)$, a static multipole field. If the electric field is $\mathbf M$, the magnetic field has this form instead.

\subsection*{Range of validity}

For time dependence $e^{-i\omega t}$, outgoing waves outside a source follow on replacing $j_L$ by $h_L^{(1)}$, which obeys the same recurrences. In a source-free shell both radial solutions are needed. At $k=0$ the separation from longitudinal fields fails: $r^{J-1}\mathbf Y_-$ then has neither divergence nor curl.

\section{A plane wave contains both families equally}

Put $z$ along the wave vector and take circular polarization $q=\pm1$. Then
\begin{equation}
\mathbf e_qe^{ikz}=\sum_L i^L\sqrt{4\pi(2L+1)}\,j_L(kr)\,Y_{L0}\,\mathbf e_q .
\end{equation}
The coefficient $\alpha_J$ of $\mathbf M_{Jq}$ is $i^J\sqrt{4\pi(2J+1)}\,\langle J0,1q|Jq\rangle$. For $q=1$, the $\mathbf e_1$ component of $\mathbf LY_{J1}$ is $-L_-Y_{J1}/\sqrt2=-\sqrt{J(J+1)/2}\,Y_{J0}$. By \eqref{eq:LY} the Clebsch--Gordan coefficient is $-1/\sqrt2$; reflection gives the same magnitude for $q=-1$. Hence $|\alpha_J|^2=2\pi(2J+1)$.

Because $\hat{\mathbf z}\times\mathbf e_q=-iq\,\mathbf e_q$, the wave satisfies $\nabla\times\mathbf E=qk\mathbf E$. If $\beta_J$ multiplies $\mathbf N_{Jq}$, \eqref{eq:pair} gives $i\alpha_J=q\beta_J$, so $|\beta_J|=|\alpha_J|$. Any unit transverse polarization combines $q=\pm1$, which have different $M$, so the weights summed over $M$ stay the same. The numerical projection of a tilted, elliptically polarized wave gives 18.8496, 31.4159 and 43.9823 for $J=1,2,3$ in each family, equal to $6\pi$, $10\pi$ and $14\pi$.

\section{Worked example: a spherical mirror cavity}

Consider an empty sphere of radius $R=10000$ bohr with an ideally reflecting wall, a model with no absorption or field penetration. The tangential electric field vanishes at $R$. Let $x=kR$; in atomic units $\omega=ck=cx/R$ with $c=137.0360$.

The fields $\mathbf Y_0$ and $\boldsymbol\Psi$ are tangential and mutually orthogonal on the sphere, so the families decouple. For $\mathbf E\propto\mathbf M$ the condition is $j_J(x)=0$. For $\mathbf E\propto\mathbf N$, \eqref{eq:inverse} gives the amplitude of $\boldsymbol\Psi$, and \eqref{eq:rec} simplifies it:
\begin{equation}
b^2j_{J-1}-a^2j_{J+1}=j_J'+\frac{j_J}{x}=\frac{(xj_J)'}{x}=0 .
\end{equation}
The first roots are as follows.
\begin{center}
\begin{tabular}{ccc}
$J$ & electric $x$ & magnetic $x$\\
1 & 2.74371 & 4.49341\\
2 & 3.87024 & 5.76346\\
3 & 4.97342 & 6.98793
\end{tabular}
\end{center}

The lowest mode of all is the electric dipole. To see that no higher $J$ lies below it, let $u=xj_J$. Then $u''=[J(J+1)/x^2-1]u$, and $u\propto x^{J+1}$ near zero. Both $u$ and $u'$ start positive and remain so up to $x=\sqrt{J(J+1)}$, so neither condition has a root there. For $J\ge3$ every root therefore exceeds $\sqrt{12}\approx3.4641$, and the table settles $J=1$ and $J=2$. The lowest frequency is
\begin{equation}
\omega=\frac{137.0360\times2.74371}{10000}=0.037599\ \text{hartree}=1.0231\ \text{eV},
\end{equation}
shared by the three values of $M$.

At the wall $j_0=0.14122$ and $j_2=0.28244$. With $a^2=1/3$ and $b^2=2/3$, the two tangential contributions are both $0.09415$ and cancel. The radial amplitude does not:
\begin{equation}
ab(j_0+j_2)=0.57735\times0.81650\times0.42366=0.1997 .
\end{equation}
Field lines meet the mirror at right angles, ending on surface charge.

Over the whole cavity, $L=0$ supplies 90.8\% of $\int|\mathbf E|^2d^3r$ and $L=2$ supplies 9.2\%. The mode has definite $J$ and parity but no definite $L$. For $M=0$ the $L=0$ part alone is proportional to the fixed-direction field $j_0\hat{\mathbf z}$ of the opening section; the $L=2$ part removes its divergence and lets the field meet the wall correctly. The derivative formulas, the multipole relations and the mirror condition are checked numerically from the Cartesian definition of the harmonics.

\section*{Table of computed values}
\begin{verbatim}
Largest deviations (relative to max(1, size), dimensionless):
  radial vector: 1.7e-16
  L Y_JM: 6.8e-13
  gradient: 4.1e-13
  divergence: 9.0e-13
  curl: 7.8e-13
  Helmholtz: 7.5e-10
  transversality: 7.5e-13
  curl pairing: 6.0e-13
  parity: 1.5e-16
  radial part: 1.4e-16
  orthonormality: 2.5e-14
  plane wave: 2.8e-13
  longitudinal wave: 2.0e-13
  plane-wave weights: 2.5e-14
  mirror condition: 1.1e-16
  L = 0 share: 4.4e-16
Plane wave, weight summed over M (dimensionless):
  J=1: electric 18.8496, magnetic 18.8496
  J=2: electric 31.4159, magnetic 31.4159
  J=3: electric 43.9823, magnetic 43.9823
Cavity radius R = 10000 bohr
Speed of light c = 137.0360 atomic units
First cavity modes, x = kR (dimensionless), omega (hartree):
  electric J=1: x = 2.74371, omega = 0.037599 hartree
  magnetic J=1: x = 4.49341, omega = 0.061576 hartree
  electric J=2: x = 3.87024, omega = 0.053036 hartree
  magnetic J=2: x = 5.76346, omega = 0.078980 hartree
  electric J=3: x = 4.97342, omega = 0.068154 hartree
  magnetic J=3: x = 6.98793, omega = 0.095760 hartree
Lower bound sqrt(J(J+1)) on x for J=1: 1.4142
Lower bound sqrt(J(J+1)) on x for J=2: 2.4495
Lower bound sqrt(J(J+1)) on x for J=3: 3.4641
Lowest mode: electric J=1
  omega = 0.037599 hartree = 1.0231 eV
  wave number k = 2.74371e-04 1/bohr
  a = 0.57735, b = 0.81650 (J=1, dimensionless)
  at the mirror: j0 = 0.14122, j1 = 0.38747, j2 = 0.28244
  b^2 j0 = 0.09415, a^2 j2 = 0.09415
  tangential amplitude b^2 j0 - a^2 j2 = 5.6e-17
  radial amplitude a b (j0 + j2) = 0.19972
  share of L=0 in integral of |E|^2: 0.90787
  share of L=2 in integral of |E|^2: 0.09213
\end{verbatim}
